Current and shot noise of a single donor: predicting the response

1. The question and the model

An arsenic donor in the channel of a silicon nanowire transistor passes electrons one at a time from source to drain. In which direction, and by how much, do the current and its noise change if a tunnel barrier thickens, the donor moves, the bias is reversed, a magnetic field is applied or the gate shifts the level? We answer each question from the statistics of the waiting time τ between successive electrons entering the drain.

We model the donor as one orbital level of energy ε with three states: empty, |0⟩, or holding one electron, |↑⟩ or |↓⟩. The premises are these:

• A second electron and excited orbitals are excluded, and spins do not flip.
• Source and drain are thermal reservoirs at temperature T with Fermi levels μ_S > μ_D.
• Tunnelling is weak, sequential and memoryless. The rates per spin state, Γ_S through the source barrier and Γ_D through the drain barrier, do not depend on spin or energy.
• The bias is large: μ_S − ε and ε − μ_D far exceed k_BT and the level width. We therefore set the occupation at energy ε to 1 in the source and 0 in the drain.

The elementary charge e is positive, and I is the magnitude of the current.

The baseline has the assumed values Γ_S = 0.2 ns⁻¹, Γ_D = 0.1 ns⁻¹, μ_S − ε = 0.3 meV, ε − μ_D = 2 meV and T = 0.2 K. All numerical results belong to this model. The smaller energy distance is 17.4 k_BT, and k_BT is 52.4 times the width scale ħ(2Γ_S + Γ_D).

2. From quantum jumps to waiting times

A quantum trajectory is the history of the donor's state, given a record of every tunnelling event. For each spin σ there are two jump operators J: √Γ_S |σ⟩⟨0| for entry and √Γ_D |0⟩⟨σ| for exit. Between jumps the state evolves under H − (iħ/2) Σ J†J, where the donor Hamiltonian H is diagonal in the three states. The squared norm of the state is the probability that no jump has yet occurred. Summing over the four operators gives

Σ J†J = 2Γ_S |0⟩⟨0| + Γ_D (|↑⟩⟨↑| + |↓⟩⟨↓|).

An empty donor thus survives a time t with probability exp(−G_L t), and an occupied donor with probability exp(−G_R t), where the filling and emptying rates are

G_L = 2Γ_S,  G_R = Γ_D.  (1)

The factor 2 arises because either spin can enter, whereas the electron that leaves has one definite spin.

Each exit resets the donor to |0⟩. The next exit requires a filling at some time t, followed by an emptying after a further time τ − t. Integrating over t from 0 to τ gives the waiting-time density:

w(τ) = ∫ G_L exp(−G_L t) G_R exp(−G_R(τ − t)) dt
     = G_L G_R [exp(−G_L τ) − exp(−G_R τ)]/(G_R − G_L).  (2)

For equal rates G the limit is G²τ exp(−Gτ). In both cases w(0) = 0, because the donor must refill before it can deliver again. The two stages are independent, so their means add and their variances add:

⟨τ⟩ = 1/G_L + 1/G_R,  var τ = 1/G_L² + 1/G_R².  (3)

The reset also makes successive waiting times independent and identically distributed, with finite variance. Renewal theory then states that the number N of electrons counted in a long time t has mean t/⟨τ⟩ and variance t var τ/⟨τ⟩³. The current and the Fano factor F = var N/⟨N⟩ follow:

I = e/⟨τ⟩ = e G_L G_R/(G_L + G_R),
F = var τ/⟨τ⟩² = (G_L² + G_R²)/(G_L + G_R)².  (4)

The one-sided noise spectral density at zero frequency is the long-time limit of 2e² var N/t, which is S = 2eIF.

At baseline the filling stage lasts 2.50 ns on average and the emptying stage 10 ns. This gives I = 12.8 pA, F = 0.680 and S = 2.79 × 10⁻³⁰ A²/Hz.

3. Two rules for predicting a response

The fraction of time for which the donor is occupied is p = G_L/(G_L + G_R). In terms of p,

F = p² + (1 − p)² = 1/2 + 2(p − 1/2)².

So F has its minimum of 1/2 at equal rates and approaches 1, the Poisson value, when one stage takes up the whole cycle. Differentiating (4) gives

d ln I = (1 − p) d ln G_L + p d ln G_R,  (5)

dF = 2p(1 − p)(2p − 1)(d ln G_L − d ln G_R).  (6)

The current rule, from (5): each rate acts on the current with a weight equal to its stage's share of the cycle, so the slower stage has more influence.

The noise rule, from (6): F depends on the ratio of the rates, falling as the ratio moves toward 1 and rising as it moves away.

At baseline p = 0.800, so emptying is the bottleneck, and the coefficient in (6) is 0.192. Each change below starts from this baseline.

4. Change 1: a thicker drain barrier

We take each tunnelling rate to be proportional to exp(−2κd), where d is the barrier thickness and κ = 0.5 nm⁻¹ is an assumed decay constant. Changes of geometry leave ε fixed. Let the drain barrier grow by δ = 0.2 nm, so that ln G_R falls by 2κδ = 0.200.

Reasoning. The slow stage gets slower, so the current should fall by a large part of the change in rate. The rates move apart, so F should rise. Equations (5) and (6) estimate Δln I ≈ −0.160 and ΔF ≈ +0.0384.

Calculation. With G_R = 0.0819 ns⁻¹, equation (4) gives Δln I = −0.163, a current loss of 15.0 %, and ΔF = +0.0379.

5. Change 2: a thicker source barrier

Now add the same δ to the source barrier instead.

Reasoning. The fast stage gets slower, so the current should fall again, but with the smaller weight 1 − p. The rates move together, so F should fall. The estimates are Δln I ≈ −0.0400 and ΔF ≈ −0.0384.

Calculation. With G_L = 0.327 ns⁻¹ we find Δln I = −0.0433, a loss of 4.24 %, and ΔF = −0.0384.

If both barriers grow by δ, both rates are multiplied by exp(−2κδ). The current then falls by 18.1 % and F stays the same.

6. Change 3: the donor moves toward the drain

A displacement x at fixed contacts thickens the source barrier by x and thins the drain barrier by x.

Reasoning. The bottleneck opens at the expense of the fast stage, so the current should rise. Both changes bring the rates together, so F should fall, to first order twice as much as in Change 2. For x = δ the estimates are Δln I ≈ (2p − 1)2κδ = +0.120 and ΔF ≈ −0.0768.

Calculation. The product of the rates does not depend on x. With G_L and G_R at their baseline values, define G = √(G_L G_R) and u = ½ ln(G_L/G_R) − 2κx. The new rates are G exp(u) and G exp(−u), and (4) becomes

I = eG/(2 cosh u),  F = (1 + tanh² u)/2.  (7)

At x = δ this gives Δln I = +0.106, a gain of 11.2 %, and ΔF = −0.0757.

Both trends reverse at u = 0, that is, at

x* = ln(G_L/G_R)/(4κ) = 0.693 nm.

There the current peaks at 16.0 pA and F = 1/2. At 2x* = 1.39 nm the two rates have traded values. Since (2) is symmetric in the rates, a donor at that position has the same waiting-time density, current and Fano factor as the baseline donor.

7. Change 4: reversed bias

Exchange the two Fermi levels while holding ε, Γ_S and Γ_D fixed. Electrons now enter from the former drain and are counted in the former source.

Reasoning. The spin factor 2 belongs to filling, so it moves to the other barrier. The long stage, through the drain barrier, is halved, which saves 5 ns. The short stage is doubled, which costs 2.50 ns. The cycle shortens and its stages become more alike, so I should rise and F should fall.

Calculation. Now G_L = 2Γ_D and G_R = Γ_S, and (4) gives

I_reverse/I_forward = (2Γ_S + Γ_D)/(Γ_S + 2Γ_D).  (8)

The ratio is 1.25. For the assumed couplings the two stages become equal, so F drops to 1/2.

The right side of (8) rises monotonically from 1/2 to 2 as Γ_S/Γ_D runs from zero to infinity, so it determines the coupling ratio. For the donor displaced by 2x* it equals 0.588. Reversing the bias therefore distinguishes the two positions that had identical forward statistics.

8. Change 5: a magnetic field

Apply B = 10 T. With an assumed g-factor g = 2, the spin levels move to ε ± gμ_B B/2, where μ_B is the Bohr magneton. We hold ε, Γ_S and Γ_D fixed. Each level shifts by 0.579 meV. The upper one lies 16.2 k_BT above μ_S, and we set its filling rate to zero. The lower one remains between the Fermi levels, 1.42 meV above μ_D.

Reasoning. One of the two entry channels closes, and the filling time doubles. That stage took a share 1 − p of the cycle, so the cycle lengthens by 20 % and the current should fall by much less than half. The rate ratio goes from 4.0 to 2.0, so F should fall.

Calculation. Putting G_L = Γ_S in (4) multiplies the current by 1/(2 − p), with p the baseline occupancy. The loss is 16.7 %, and F falls by 0.124.

The sign of the noise response depends on the starting point. By (7), F increases with |ln(G_L/G_R)|. Halving the ratio therefore lowers F if the ratio starts above √2, and raises F if it starts below √2.

9. Change 6: the gate lifts the level to the source Fermi level

At zero field, let the gate raise ε to μ_S. We keep sequential tunnelling and the empty drain, but replace the source occupation 1 by the Fermi function

f = 1/[1 + exp((ε − μ_S)/k_BT)],

which equals 1/2 at this point. The filling rate becomes G_L = 2Γ_S f. An electron on the donor can now also return to the source, at the rate G_B = Γ_S(1 − f).

Reasoning. The filling rate is halved as in Change 5, and some fillings are now wasted, so the current should fall further than it did there. A delivery takes on average (G_R + G_B)/G_R = 2.0 attempts, each of mean length 1/G_L + 1/(G_R + G_B) = 10 ns. The random number of attempts adds variance. As f approaches zero, deliveries become rare independent events with F approaching 1, so we expect F to rise.

Calculation. Equation (2) assumed no returns, so we extend it. Let W(s) be the Laplace transform of w(τ). After a filling, the electron either reaches the drain, which ends the wait, or returns, which restarts it:

W = [G_L/(s + G_L)] (G_R + G_B W)/(s + G_R + G_B).

With K = G_L + G_R + G_B the solution is

W(s) = G_L G_R/(s² + Ks + G_L G_R).

Each delivery still resets the donor, so renewal theory applies. Reading the moments from ln W = −⟨τ⟩s + (var τ)s²/2 + … gives

I = e G_L G_R/K,  F = 1 − 2G_L G_R/K².  (9)

For G_B = 0 this reduces to (4). At f = 1/2 it gives ⟨τ⟩ = 20 ns, matching the count of attempts. The current falls by 37.5 %, and F rises by 0.0700.

Since K = Γ_S(1 + f) + Γ_D, the derivatives of (9) are

dI/df = 2eΓ_SΓ_D(Γ_S + Γ_D)/K² > 0,
dF/df = −4Γ_SΓ_D[Γ_S(1 − f) + Γ_D]/K³ < 0.

Raising the level lowers f, so within this model it lowers I and raises F for any pair of couplings.

10. The responses side by side

Here S₀ is the baseline noise density.

Case | I (pA) | F | S/S₀
Baseline | 12.8 | 0.680 | 1
1. Thicker drain barrier | 10.9 | 0.718 | 0.897
2. Thicker source barrier | 12.3 | 0.642 | 0.904
3. Donor moved by δ | 14.3 | 0.604 | 0.988
4. Reversed bias | 16.0 | 0.500 | 0.919
5. One spin level available | 10.7 | 0.556 | 0.681
6. Level at μ_S | 8.01 | 0.750 | 0.689

In Changes 1 and 6 the Fano factor rises while the noise density falls, because the loss of current outweighs the rise of F in S = 2eIF. Changes 1, 2, 5 and 6 all reduce the current, and the sign of ΔF sorts them into two groups. F falls when the fast filling stage is slowed toward balance (2 and 5). It rises when the bottleneck tightens or electrons can return to the source (1 and 6).